\section*{Question}

A plane wave of angular frequency $\omega>0$ travels along $+z$ or $-z$ in a homogeneous magnetoelectric crystal. Its fields are $E_x$ and $H_y$, and the crystal responds as
\begin{equation}
D_x=\varepsilon_0\varepsilon E_x+\alpha H_y,\qquad B_y=\mu_0\mu H_y+\alpha E_x .
\label{const}
\end{equation}
(a) Derive the refractive indices for the two directions, the difference of the absorption coefficients, the bound on $\operatorname{Im}\alpha$ and the condition for one-way transparency. [8 marks]

(b) Derive the same results by a second method. [8 marks]

(c) Apply them to a one-mode model of an electromagnon in $\mathrm{Eu}_{1-x}\mathrm{Y}_x\mathrm{MnO}_3$ with $x=$ 0.45. [5 marks]

(d) State what each derivation assumes. [4 marks]

\section*{Conventions and common premises}

Fields vary as $e^{-i\omega t}$, and physical fields are real parts. One prime on a material coefficient marks its real part and two primes its imaginary part. The coefficients $\varepsilon,\mu,\alpha$ depend on $\omega$ and may be complex. The crystal is passive, with $\varepsilon''>0$ and $\mu''>0$ at the frequency considered. Put
\begin{equation}
k_0=\frac{\omega}{c},\qquad Z_0=\sqrt{\frac{\mu_0}{\varepsilon_0}},\qquad h=Z_0H_y,\qquad a=c\,\alpha,\qquad E=E_x .
\end{equation}
The number $a$ is dimensionless. The forward wave carries power towards $+z$ and varies as $e^{ik_0n_+z}$. The backward wave carries power towards $-z$ and varies as $e^{-ik_0n_-z}$. Intensity is proportional to the squared field, so the absorption coefficients are
\begin{equation}
A_\pm=2k_0\operatorname{Im}n_\pm .
\label{absdef}
\end{equation}

For these fields Faraday's law reads $\partial_zE_x=i\omega B_y$, and the Amp\`ere--Maxwell law reads $\partial_zH_y=i\omega D_x$. With (\ref{const}) they become
\begin{equation}
\partial_zE=ik_0(aE+\mu h),\qquad \partial_zh=ik_0(\varepsilon E+ah).
\label{maxwell}
\end{equation}

In a steady oscillation the stored energy returns to its value after each period. The heat per unit volume and time is therefore the period average of $E_x\partial_tD_x+H_y\partial_tB_y$, which is
\begin{equation}
Q=\frac{\omega}{2}\operatorname{Im}(E_x^*D_x+H_y^*B_y)
=\frac{\omega\varepsilon_0}{2}\left[\varepsilon''|E|^2+\mu''|h|^2+2a''\operatorname{Re}(E^*h)\right].
\label{heat}
\end{equation}
The last term holds because $E^*h+h^*E$ is real. Passivity means $Q\ge0$ for every pair of complex amplitudes $E,h$.

\section*{(a) First derivation: the dispersion relation}

\textbf{Step 1: indices.} Insert a common factor $e^{ik_0\nu z}$ into (\ref{maxwell}):
\begin{equation}
(\nu-a)E=\mu h,\qquad(\nu-a)h=\varepsilon E .
\label{eig}
\end{equation}
A non-zero solution requires
\begin{equation}
(\nu-a)^2=\varepsilon\mu .
\label{disp}
\end{equation}
Write $\varepsilon=|\varepsilon|e^{i\theta}$ and $\mu=|\mu|e^{i\varphi}$, with both phases between $0$ and $\pi$ by passivity. Define the root
\begin{equation}
N=\sqrt{\varepsilon\mu}=\sqrt{|\varepsilon\mu|}\;e^{i(\theta+\varphi)/2},\qquad \operatorname{Im}N>0 .
\end{equation}
The two solutions are $\nu=a\pm N$. By (\ref{eig}) they have $h/E=\pm N/\mu$, and $N/\mu$ has the phase $(\theta-\varphi)/2$, which lies between $-\pi/2$ and $\pi/2$. Its real part is positive. The power flux $\tfrac12\operatorname{Re}(E_xH_y^*)$ is thus positive for the upper sign and negative for the lower sign. The forward wave has $n_+=\nu=N+a$, and the backward wave has $n_-=-\nu=N-a$:
\begin{equation}
\boxed{\,n_\pm=\sqrt{\varepsilon\mu}\pm c\,\alpha\,}
\label{index}
\end{equation}

\textbf{Step 2: absorption.} Equations (\ref{absdef}) and (\ref{index}) give
\begin{equation}
A_\pm=\frac{2\omega}{c}\operatorname{Im}\sqrt{\varepsilon\mu}\pm2\omega\operatorname{Im}\alpha,
\qquad
\boxed{\,A_+-A_-=4\omega\operatorname{Im}\alpha\,}
\label{diffabs}
\end{equation}

\textbf{Step 3: bound.} The bracket in (\ref{heat}) is the Hermitian form of the matrix
\begin{equation}
\begin{pmatrix}\varepsilon''&a''\\a''&\mu''\end{pmatrix}.
\end{equation}
Its diagonal elements are positive, so the form is non-negative for all fields if and only if the determinant is non-negative:
\begin{equation}
\boxed{\,c\,|\operatorname{Im}\alpha|\le\sqrt{\varepsilon''\mu''}\,}
\label{bound}
\end{equation}

\textbf{Step 4: one-way transparency.} From $|N|^2=|\varepsilon||\mu|$ and $\operatorname{Re}N^2=\varepsilon'\mu'-\varepsilon''\mu''$ follows
\begin{equation}
(\operatorname{Im}N)^2=\tfrac12\left(|\varepsilon||\mu|-\varepsilon'\mu'+\varepsilon''\mu''\right).
\label{imN}
\end{equation}
The Cauchy--Schwarz inequality for the vectors $(\varepsilon',\varepsilon'')$ and $(\mu',\mu'')$ gives $|\varepsilon||\mu|\ge\varepsilon'\mu'+\varepsilon''\mu''$. Hence
\begin{equation}
\operatorname{Im}N\ge\sqrt{\varepsilon''\mu''}\ge|a''| .
\label{chain}
\end{equation}
Both absorption coefficients are therefore non-negative. For $a''>0$ the backward coefficient vanishes if and only if both inequalities in (\ref{chain}) are equalities. The second requires saturation of the bound (\ref{bound}). The first requires parallel vectors, and since $\varepsilon''$ and $\mu''$ are positive this means
\begin{equation}
\frac{\varepsilon}{\mu}\ \text{real and positive}.
\label{match}
\end{equation}
Saturation without (\ref{match}) leaves $A_->0$. For $a''<0$ the two directions exchange roles.

\section*{(b) Second derivation: products of counter-propagating waves and energy balance}

\textbf{Step 1: difference of the indices.} Let $(E_1,h_1)$ and $(E_2,h_2)$ be two linearly independent exponential solutions of (\ref{maxwell}), with factors $e^{ik_0n_1z}$ and $e^{-ik_0n_2z}$. Without complex conjugation, form $W=E_1h_2-E_2h_1$. Differentiation with (\ref{maxwell}) gives
\begin{equation}
\partial_zW=ik_0\left[(aE_1+\mu h_1)h_2+E_1(\varepsilon E_2+ah_2)-(aE_2+\mu h_2)h_1-E_2(\varepsilon E_1+ah_1)\right].
\end{equation}
The terms in $\varepsilon$ and $\mu$ cancel, which leaves
\begin{equation}
\partial_zW=2ik_0a\,W .
\label{recip}
\end{equation}
Linear independence makes $W\neq0$. Since $W$ varies as $e^{ik_0(n_1-n_2)z}$,
\begin{equation}
n_1-n_2=2a .
\label{ndiff}
\end{equation}

\textbf{Step 2: field ratios.} Every product of a field of wave 1 with a field of wave 2 now varies as $e^{2ik_0az}$. For $E_1E_2$, equation (\ref{maxwell}) gives
\begin{equation}
2ik_0a\,E_1E_2=\partial_z(E_1E_2)=ik_0\left[2aE_1E_2+\mu(h_1E_2+E_1h_2)\right].
\end{equation}
As $\mu\ne0$, the sum $h_1E_2+E_1h_2$ vanishes at every $z$. Its derivative vanishes too, and (\ref{maxwell}) turns this into
\begin{equation}
0=\partial_z(h_1E_2+E_1h_2)=2ik_0\left(\varepsilon E_1E_2+\mu h_1h_2\right).
\end{equation}
Neither electric field is zero, because $E=0$ in (\ref{maxwell}) would force $h=0$. With $\eta=h_1/E_1$ the two conditions become
\begin{equation}
\frac{h_2}{E_2}=-\eta,\qquad\eta^2=\frac{\varepsilon}{\mu}.
\label{eta}
\end{equation}
The phase of $\varepsilon/\mu$ lies strictly between $-\pi$ and $\pi$, so $\operatorname{Re}\eta\neq0$. Number the waves so that $\operatorname{Re}\eta>0$. Wave 1 then carries power forward and wave 2 backward, hence $n_1=n_+$ and $n_2=n_-$.

\textbf{Step 3: indices.} Faraday's law for wave 1 is $n_+E_1=aE_1+\mu h_1$, so $n_+=\mu\eta+a$. Equation (\ref{ndiff}) then gives $n_-=\mu\eta-a$. By (\ref{eta}), $N=\mu\eta$ satisfies $N^2=\varepsilon\mu$, and
\begin{equation}
n_\pm=N\pm a=\sqrt{\varepsilon\mu}\pm c\,\alpha .
\end{equation}
The next step fixes the sign of $\operatorname{Im}N$.

\textbf{Step 4: absorption from energy balance.} The magnitude of the flux is $|S|=|\operatorname{Re}(Eh^*)|/(2Z_0)$. Poynting's theorem states that the flux falls along its direction of travel at the rate $Q$, so $A=Q/|S|$. Insert $h=\pm\eta E$ into (\ref{heat}):
\begin{equation}
A_\pm=k_0\,\frac{\varepsilon''+\mu''|\eta|^2}{\operatorname{Re}\eta}\pm2k_0a'' .
\label{poynting}
\end{equation}
With $\varepsilon=N\eta$ and $\mu|\eta|^2=N\eta^*$, the numerator is
\begin{equation}
\operatorname{Im}(N\eta)+\operatorname{Im}(N\eta^*)=2\operatorname{Im}N\operatorname{Re}\eta .
\end{equation}
The numerator and $\operatorname{Re}\eta$ are positive, so $\operatorname{Im}N>0$, the same root as in part (a). The coefficients are $A_\pm=2k_0(\operatorname{Im}N\pm a'')$, and their difference is $4k_0a''=4\omega\operatorname{Im}\alpha$.

\textbf{Step 5: bound.} Drive the crystal with in-phase or opposite-phase fields $h=rE$, where $r$ is real. The heat condition is
\begin{equation}
\varepsilon''+2a''r+\mu''r^2\ge0 .
\end{equation}
The left side is smallest at $r=-a''/\mu''$, where it equals $\varepsilon''-a''^2/\mu''$. Hence $a''^2\le\varepsilon''\mu''$, which is the bound (\ref{bound}).

\textbf{Step 6: one-way transparency.} For $a''>0$ the heat of the backward wave is proportional to $\varepsilon''+\mu''|\eta|^2-2a''\operatorname{Re}\eta$. The bound on $a''$ gives
\begin{equation}
\varepsilon''+\mu''|\eta|^2-2a''\operatorname{Re}\eta\ \ge\
\left(\sqrt{\varepsilon''}-\sqrt{\mu''}\,|\eta|\right)^2+2\sqrt{\varepsilon''\mu''}\left(|\eta|-\operatorname{Re}\eta\right).
\label{squares}
\end{equation}
Both terms on the right are non-negative. Zero heat requires $a''=\sqrt{\varepsilon''\mu''}$ and a real positive $\eta$, which makes $\varepsilon/\mu=\eta^2$ real and positive. Conversely, a real positive $\eta$ gives $\varepsilon''=\eta^2\mu''$, so the first term vanishes as well, and saturation then makes the heat zero. These are the two conditions of part (a).

\section*{(c) One-mode electromagnon model}

Represent the electromagnon by a single damped coordinate $q$ that couples to both fields through real constants $p$ and $m$:
\begin{equation}
\ddot q+\gamma\dot q+\omega_0^2q=pE_x+mH_y,
\end{equation}
\begin{equation}
D_x=\varepsilon_0\varepsilon_\infty E_x+pq,\qquad B_y=\mu_0\mu_\infty H_y+mq .
\end{equation}
The backgrounds $\varepsilon_\infty$ and $\mu_\infty$ are real and positive. At frequency $\omega$ the coordinate is $q=L\,(pE_x+mH_y)/\omega_0^2$ with
\begin{equation}
L=\frac{\omega_0^2}{\omega_0^2-\omega^2-i\gamma\omega}.
\end{equation}
Define $\Delta\varepsilon=p^2/(\varepsilon_0\omega_0^2)$ and $\Delta\mu=m^2/(\mu_0\omega_0^2)$. For $pm>0$ the response has the form (\ref{const}) with
\begin{equation}
\varepsilon=\varepsilon_\infty+\Delta\varepsilon\,L,\qquad
\mu=\mu_\infty+\Delta\mu\,L,\qquad
c\,\alpha=\sqrt{\Delta\varepsilon\,\Delta\mu}\;L .
\label{model}
\end{equation}
Reversing the sign of $m$ reverses $\alpha$ and exchanges $n_+$ and $n_-$. The imaginary parts satisfy $(c\alpha'')^2=\varepsilon''\mu''$ at every frequency, so this model saturates the bound.

Condition (\ref{match}) is then a condition on the strengths. The ratio $\varepsilon/\mu$ is real when
\begin{equation}
\frac{\Delta\mu}{\mu_\infty}=\frac{\Delta\varepsilon}{\varepsilon_\infty}=\rho .
\label{rho}
\end{equation}
In that case $\sqrt{\varepsilon\mu}=\sqrt{\varepsilon_\infty\mu_\infty}\,(1+\rho L)$ and $c\,\alpha=\sqrt{\varepsilon_\infty\mu_\infty}\,\rho L$, hence
\begin{equation}
n_-=\sqrt{\varepsilon_\infty\mu_\infty},\qquad n_+=\sqrt{\varepsilon_\infty\mu_\infty}\,(1+2\rho L).
\end{equation}
The backward wave is transparent at every frequency, because its electric and magnetic forces on $q$ cancel.

For numbers, take the assumed parameters $\hbar\omega_0=$ 3 meV, $\hbar\gamma=$ 0.75 meV, $\varepsilon_\infty=$ 20, $\mu_\infty=$ 1, $\Delta\varepsilon=$ 1 and $\Delta\mu=$ 0.01. The results belong to this model. At $\omega=\omega_0$ one has $L=i\omega_0/\gamma$, so $c\,\alpha''=$ 0.400 and $\operatorname{Im}\sqrt{\varepsilon\mu}=$ 0.535. Matching by (\ref{rho}) would need $\Delta\mu=$ 0.0500. The table compares the two cases at resonance.

\begin{center}
\begin{tabular}{lcc}
 & assumed $\Delta\mu$ & matched $\Delta\mu$\\ \hline
$\operatorname{Im}n_+$ & 0.935 & 1.79\\
$\operatorname{Im}n_-$ & 0.135 & 0\\
$A_+$ (cm$^{-1}$) & 284 & 544\\
$A_-$ (cm$^{-1}$) & 41.0 & 0
\end{tabular}
\end{center}

With the assumed $\Delta\mu$ the difference is $4\omega\alpha''=$ 243 cm$^{-1}$, and the relative dichroism is
\begin{equation}
\frac{A_+-A_-}{A_++A_-}=\frac{c\,\alpha''}{\operatorname{Im}\sqrt{\varepsilon\mu}} ,
\end{equation}
which equals 0.748. Over an assumed path of 0.01 cm inside the crystal, the forward intensity factor divided by the backward one is $e^{-4\omega\alpha''d}=$ 0.0878. This ratio concerns propagation inside the crystal and contains no surface reflection.

\section*{(d) What each route assumes}

\textbf{Both routes.} The response is linear, local and homogeneous. The pair $(E_x,H_y)$ is decoupled from $(E_y,H_x)$, and the waves run along $\pm z$. The same $\alpha$ stands in both lines of (\ref{const}). Passivity with $\varepsilon'',\mu''>0$ identifies the directions of power flow and gives the bound.

\textbf{First route.} It assumes a plane wave and solves the determinant condition (\ref{disp}). Passivity enters after the roots are known, first to label them and then through the determinant of the heat matrix.

\textbf{Second route.} It assumes two linearly independent exponential waves at the same frequency. It finds the difference of the indices from (\ref{recip}) before either index is known, and it obtains absorption from heat and flux through Poynting's theorem.

\textbf{Role of the equal couplings.} Let $D_x$ contain $\alpha_1H_y$ and $B_y$ contain $\alpha_2E_x$. The factor $2a$ in (\ref{recip}) then becomes $c(\alpha_1+\alpha_2)$, so
\begin{equation}
n_+-n_-=c\,(\alpha_1+\alpha_2).
\end{equation}
Equal couplings give $2c\,\alpha$. Opposite couplings, $\alpha_2=-\alpha_1$, give equal indices for the two directions.